# Why donor-like oxygen vacancies resist p-type doping: test program

```python
# Result under test: a 2+ oxygen vacancy with formation energy -3 eV at the
# valence edge has zero formation energy at Fermi level EF = 1.5 eV. In
# equilibrium it compensates acceptors and holds EF above that crossing:
#   EF = -E2/2 + (kT/2) ln(2 N_O/N_A)
# E2: formation energy of V(2+) at EF = 0, at the stated oxygen condition.
# N_O: oxygen sites, N_A: acceptors (cm^-3). Energies in eV, EF from the edge.
# Material parameters are rough values in the regime of hafnium dioxide.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

KB = const.k / const.e
E2 = -3.0
GAP = 5.8
LEVEL_21, LEVEL_10 = 3.5, 4.0       # vacancy levels (2+/+) and (+/0)
N_O, N_A = 6.0e22, 1.0e19
MASS_H, MASS_E = 2.0, 1.0           # density-of-states masses / electron mass
ACCEPTOR = 0.5                      # acceptor level above valence edge
POLARON = 0.3                       # self-trapped hole level above edge
T_ANNEAL, T_USE = 1000.0, 300.0
P_LOW, P_HIGH = 1.0e-6, 760.0       # oxygen pressure, Torr
EPS_R, PAIR_DISTANCE, NEIGHBOURS = 20.0, 0.21, 7   # distance in nm


def band_density(mass, T):
    return 2 * (2 * np.pi * mass * const.m_e * const.k * T
                / const.h**2)**1.5 * 1e-6


def carriers(EF, T, polarons):
    """Band holes, self-trapped holes, electrons, neutral acceptors."""
    kT = KB * T
    p = band_density(MASS_H, T) * np.exp(-EF / kT)
    n = band_density(MASS_E, T) * np.exp((EF - GAP) / kT)
    neutral = N_A / (1 + np.exp((EF - ACCEPTOR) / kT) / 4)
    trapped = N_O / (1 + np.exp((EF - POLARON) / kT) / 2) if polarons else 0.0
    return p, trapped, n, neutral


def vacancy_weights(EF, T, e2):
    kT = KB * T
    e1 = e2 + LEVEL_21
    e0 = e1 + LEVEL_10
    return np.array([np.exp(-e0 / kT), 2 * np.exp(-(e1 + EF) / kT),
                     np.exp(-(e2 + 2 * EF) / kT)])


def vacancies(EF, T, e2, sites=N_O):
    w = vacancy_weights(EF, T, e2)
    return sites * w / (1 + w.sum())


def equilibrium(T, e2=E2, sites=N_O, polarons=False):
    def charge(EF):
        p, trapped, n, neutral = carriers(EF, T, polarons)
        v = vacancies(EF, T, e2, sites)
        return p + trapped - n - N_A + neutral + v[1] + 2 * v[2]
    return brentq(charge, 0.0, GAP, xtol=1e-15)


def cool_frozen(EF_hot, polarons=False):
    """Keep the total vacancy number of the anneal; re-equilibrate charges."""
    p, trapped, n, neutral = carriers(EF_hot, T_ANNEAL, polarons)
    v = vacancies(EF_hot, T_ANNEAL, E2)
    total = v.sum()
    net = p + trapped - n + neutral - v[1] - 2 * v[0]
    # the sum of small terms must equal the direct acceptor surplus
    assert abs(net / (N_A - 2 * total) - 1) < 1e-3

    def charge(EF):
        pc, tc, nc, ac = carriers(EF, T_USE, polarons)
        w = vacancy_weights(EF, T_USE, E2)
        vc = total * w / w.sum()
        return pc + tc - nc + ac - vc[1] - 2 * vc[0] - net
    EF = brentq(charge, 0.0, GAP, xtol=1e-15)
    pc, tc, _, _ = carriers(EF, T_USE, polarons)
    assert pc + tc <= net * (1 + 1e-8)
    return EF, pc, tc, net


kT = KB * T_ANNEAL
crossing = -E2 / 2

# Threshold from total energy: vacancies fill empty levels two at a time.
levels = np.linspace(0.0, 3.0, 601)
filled_energy = np.concatenate(([0.0], np.cumsum(levels)))
numbers = np.arange(0, 301)
total_energy = numbers * E2 + filled_energy[2 * numbers]
best = int(np.argmin(total_energy))
highest_filled = levels[2 * best - 1]
lowest_empty = levels[2 * best]
assert abs(highest_filled - crossing) < 0.011
assert abs(lowest_empty - crossing) < 0.011

# Zero of the lowest formation energy among all three charge states.
def lowest_energy(EF):
    return min(E2 + 2 * EF, E2 + LEVEL_21 + EF, E2 + LEVEL_21 + LEVEL_10)
envelope_zero = brentq(lowest_energy, 0.0, GAP)
assert abs(envelope_zero - crossing) < 1e-10

# Exact canonical sum: a acceptors leave a - 2k holes when k vacancies form.
# A weaker driving energy keeps enough holes for a large-system comparison.
a, test_energy = 20000, -1.0
sites = a * N_O / N_A
states = a * band_density(MASS_H, T_ANNEAL) / N_A
k = np.arange(a // 2 + 1)
holes = a - 2 * k
log_weight = (gammaln(sites + 1) - gammaln(k + 1) - gammaln(sites - k + 1)
              + gammaln(states + 1) - gammaln(holes + 1)
              - gammaln(states - holes + 1) - k * test_energy / kT)
weight = np.exp(log_weight - log_weight.max())
canonical_holes = np.sum(weight * holes) / weight.sum()
test_EF = -test_energy / 2 + kT / 2 * np.log(2 * sites / a)
formula_holes = states * np.exp(-test_EF / kT)
assert abs(canonical_holes / formula_holes - 1) < 3e-3

# Full neutrality against the pinning law, and its low-temperature limit.
EF_hot = equilibrium(T_ANNEAL)
EF_formula = crossing + kT / 2 * np.log(2 * N_O / N_A)
assert abs(EF_hot - EF_formula) < 1e-4
EF_600, EF_300 = equilibrium(600.0), equilibrium(300.0)
zero_T_limit = 2 * EF_300 - EF_600
assert abs(zero_T_limit - crossing) < 1e-4
p_hot, _, _, neutral_hot = carriers(EF_hot, T_ANNEAL, False)
v_hot = vacancies(EF_hot, T_ANNEAL, E2)

# Same film with vacancies forbidden; band holes checked by quadrature.
EF_bare = equilibrium(T_ANNEAL, sites=0.0)
p_bare = carriers(EF_bare, T_ANNEAL, False)[0]
prefactor = (2 * MASS_H * const.m_e * kT * const.e / const.hbar**2)**1.5 \
    / (2 * np.pi**2) * 1e-6
integral = quad(lambda x: np.sqrt(x) / (1 + np.exp(x + EF_bare / kT)),
                0, 60, limit=200)[0]
p_quadrature = prefactor * integral
assert abs(p_quadrature / p_bare - 1) < 0.01
assert p_hot < 1e-5 * p_bare

# Oxygen pressure: gas free-energy difference against the logarithmic law.
def atom_potential(pressure, N=1.0e6):
    volume = N * const.k * T_ANNEAL / (pressure * const.torr)
    def free_energy(m):
        return -kT * (m * np.log(volume) - gammaln(m + 1))
    return (free_energy(N + 1) - free_energy(N)) / 2
mu_shift = kT / 2 * np.log(P_HIGH / P_LOW)
assert abs(atom_potential(P_HIGH) - atom_potential(P_LOW) - mu_shift) < 1e-5
EF_oxygen = equilibrium(T_ANNEAL, e2=E2 + mu_shift)
p_oxygen = carriers(EF_oxygen, T_ANNEAL, False)[0]
assert abs(p_oxygen / p_hot / (P_HIGH / P_LOW)**0.25 - 1) < 1e-3
log_pressure_needed = np.log10(P_LOW) - 2 * E2 / kT / np.log(10)

# Temperature of use, with and without self-trapped holes.
EF_cold, p_cold, _, net = cool_frozen(EF_hot)
EF_bare_cold = equilibrium(T_USE, sites=0.0)
p_bare_cold = carriers(EF_bare_cold, T_USE, False)[0]
assert p_cold < 1e-5 * p_bare_cold
EF_pol = equilibrium(T_ANNEAL, polarons=True)
EF_pol_cold, p_pol, t_pol, net_pol = cool_frozen(EF_pol, polarons=True)
EF_pol_bare = equilibrium(T_USE, sites=0.0, polarons=True)
p_pb, t_pb, _, _ = carriers(EF_pol_bare, T_USE, True)
assert p_pol + t_pol < 1e-2 * (p_pb + t_pb)

# Separate estimates of other neglected effects at the anneal.
entropy_kB, edge_rise = 5.0, 0.2
shift_entropy = equilibrium(T_ANNEAL, e2=E2 - entropy_kB * kT) - EF_hot
shift_edge = equilibrium(T_ANNEAL, e2=E2 + 2 * edge_rise) - EF_hot
ionic_sum = (N_A + 4 * v_hot[2]) * 1e6
debye = np.sqrt(EPS_R * const.epsilon_0 * const.k * T_ANNEAL
                / (const.e**2 * ionic_sum))
screening = 4 * const.e / (8 * np.pi * EPS_R * const.epsilon_0 * debye)
shift_screening = equilibrium(T_ANNEAL, e2=E2 - screening) - EF_hot
binding = 2 * const.e / (4 * np.pi * EPS_R * const.epsilon_0
                         * PAIR_DISTANCE * 1e-9)
pair_constant = N_A * NEIGHBOURS / N_O * np.exp(binding / kT)
pairs = brentq(lambda x: x - pair_constant * (0.5 - x) * (1 - x), 0, 0.5)
shift_pairing = kT / 2 * np.log(0.5 / (0.5 - pairs))

print(f"V(2+) formation energy at valence edge: {E2:.2f} eV")
print(f"Zero crossing, all charge states: {envelope_zero:.3f} eV")
print(f"Total-energy test, highest filled level: {highest_filled:.3f} eV")
print(f"Total-energy test, lowest empty level: {lowest_empty:.3f} eV")
print(f"Gap (rough): {GAP:.1f} eV")
print(f"Vacancy levels 2+/+ and +/0 (rough): {LEVEL_21}, {LEVEL_10} eV")
print(f"Neutral vacancy formation energy: {E2+LEVEL_21+LEVEL_10:.2f} eV")
print(f"Oxygen sites (rough): {N_O:.2e} cm^-3")
print(f"Acceptors: {N_A:.2e} cm^-3; level: {ACCEPTOR:.2f} eV")
print(f"Hole, electron masses (rough): {MASS_H}, {MASS_E} m_e")
print(f"Anneal: {T_ANNEAL:.0f} K, oxygen {P_LOW:.1e} Torr")
print(f"kT at anneal: {kT:.5f} eV")
print(f"Valence density at anneal: {band_density(MASS_H,T_ANNEAL):.3e} cm^-3")
print(f"Canonical test, driving energy: {test_energy:.1f} eV")
print(f"Canonical test, exact holes: {canonical_holes:.4f} of {a}")
print(f"Canonical test, formula holes: {formula_holes:.4f} of {a}")
print(f"Fermi level, pinning formula: {EF_formula:.5f} eV")
print(f"Fermi level, full neutrality: {EF_hot:.5f} eV")
print(f"V(2+) formation energy there: {E2+2*EF_hot:.4f} eV")
print(f"V(2+) density: {v_hot[2]:.4e} cm^-3")
print(f"V(+) density: {v_hot[1]:.2e} cm^-3")
print(f"V(0) density: {v_hot[0]:.2e} cm^-3")
print(f"Band holes with vacancies, anneal: {p_hot:.3e} cm^-3")
print(f"Fermi level without vacancies: {EF_bare:.4f} eV")
print(f"Band holes without vacancies, anneal: {p_bare:.3e} cm^-3")
print(f"Same holes by quadrature: {p_quadrature:.3e} cm^-3")
print(f"Fixed E2, Fermi level at 600 K: {EF_600:.4f} eV")
print(f"Fixed E2, Fermi level at 300 K: {EF_300:.4f} eV")
print(f"Fixed E2, extrapolated to 0 K: {zero_T_limit:.4f} eV")
print(f"Oxygen potential rise at {P_HIGH:.0f} Torr: {mu_shift:.4f} eV")
print(f"Crossing at {P_HIGH:.0f} Torr: {crossing-mu_shift/2:.4f} eV")
print(f"Fermi level at {P_HIGH:.0f} Torr: {EF_oxygen:.4f} eV")
print(f"Band holes at {P_HIGH:.0f} Torr: {p_oxygen:.3e} cm^-3")
print(f"Hole gain from pressure: {p_oxygen/p_hot:.1f} times")
print(f"Ideal log10(P/Torr) for crossing at edge: {log_pressure_needed:.1f}")
print(f"Frozen cooling to {T_USE:.0f} K, Fermi level: {EF_cold:.4f} eV")
print(f"Uncompensated acceptors: {net:.3e} cm^-3")
print(f"Cooled band holes with vacancies: {p_cold:.3e} cm^-3")
print(f"Cooled band holes without vacancies: {p_bare_cold:.3e} cm^-3")
print(f"Self-trapped hole level (rough): {POLARON:.2f} eV")
print(f"Self-trapping, anneal Fermi shift: {EF_pol-EF_hot:.2e} eV")
print(f"Self-trapping, cooled Fermi level: {EF_pol_cold:.4f} eV")
print(f"Self-trapping, uncompensated: {net_pol:.3e} cm^-3")
print(f"All cooled holes with vacancies: {p_pol+t_pol:.3e} cm^-3")
print(f"All cooled holes without vacancies: {p_pb+t_pb:.3e} cm^-3")
print(f"Entropy {entropy_kB:.0f} k_B, Fermi shift: {shift_entropy:+.4f} eV")
print(f"Edge rise {edge_rise:.1f} eV, Fermi shift: {shift_edge:+.4f} eV")
print(f"Relative permittivity (rough): {EPS_R:.0f}")
print(f"Debye length: {debye*1e9:.3f} nm")
print(f"Screening lowers V(2+) energy by: {screening:.4f} eV")
print(f"Screening, Fermi shift: {shift_screening:+.4f} eV")
print(f"Pair distance (rough): {PAIR_DISTANCE:.2f} nm; neighbours: {NEIGHBOURS}")
print(f"Pair binding, continuum estimate: {binding:.3f} eV")
print(f"Fraction of vacancies paired: {2*pairs:.3f}")
print(f"Pairing, Fermi shift: {shift_pairing:+.4f} eV")
print("all assertions hold")
```

Printed output:

```
V(2+) formation energy at valence edge: -3.00 eV
Zero crossing, all charge states: 1.500 eV
Total-energy test, highest filled level: 1.495 eV
Total-energy test, lowest empty level: 1.500 eV
Gap (rough): 5.8 eV
Vacancy levels 2+/+ and +/0 (rough): 3.5, 4.0 eV
Neutral vacancy formation energy: 4.50 eV
Oxygen sites (rough): 6.00e+22 cm^-3
Acceptors: 1.00e+19 cm^-3; level: 0.50 eV
Hole, electron masses (rough): 2.0, 1.0 m_e
Anneal: 1000 K, oxygen 1.0e-06 Torr
kT at anneal: 0.08617 eV
Valence density at anneal: 4.320e+20 cm^-3
Canonical test, driving energy: -1.0 eV
Canonical test, exact holes: 23.8088 of 20000
Canonical test, formula holes: 23.8224 of 20000
Fermi level, pinning formula: 1.90470 eV
Fermi level, full neutrality: 1.90469 eV
V(2+) formation energy there: 0.8094 eV
V(2+) density: 5.0000e+18 cm^-3
V(+) density: 9.12e+10 cm^-3
V(0) density: 1.26e+00 cm^-3
Band holes with vacancies, anneal: 1.087e+11 cm^-3
Fermi level without vacancies: 0.4798 eV
Band holes without vacancies, anneal: 1.650e+18 cm^-3
Same holes by quadrature: 1.648e+18 cm^-3
Fixed E2, Fermi level at 600 K: 1.7428 eV
Fixed E2, Fermi level at 300 K: 1.6214 eV
Fixed E2, extrapolated to 0 K: 1.5000 eV
Oxygen potential rise at 760 Torr: 0.8811 eV
Crossing at 760 Torr: 1.0595 eV
Fermi level at 760 Torr: 1.4642 eV
Band holes at 760 Torr: 1.805e+13 cm^-3
Hole gain from pressure: 166.0 times
Ideal log10(P/Torr) for crossing at edge: 24.2
Frozen cooling to 300 K, Fermi level: 0.9213 eV
Uncompensated acceptors: 3.350e+12 cm^-3
Cooled band holes with vacancies: 2.368e+04 cm^-3
Cooled band holes without vacancies: 8.408e+14 cm^-3
Self-trapped hole level (rough): 0.30 eV
Self-trapping, anneal Fermi shift: 4.23e-06 eV
Self-trapping, cooled Fermi level: 0.7960 eV
Self-trapping, uncompensated: 9.848e+14 cm^-3
All cooled holes with vacancies: 5.585e+14 cm^-3
All cooled holes without vacancies: 6.637e+18 cm^-3
Entropy 5 k_B, Fermi shift: +0.2154 eV
Edge rise 0.2 eV, Fermi shift: -0.2000 eV
Relative permittivity (rough): 20
Debye length: 1.782 nm
Screening lowers V(2+) energy by: 0.0808 eV
Screening, Fermi shift: +0.0404 eV
Pair distance (rough): 0.21 nm; neighbours: 7
Pair binding, continuum estimate: 0.686 eV
Fraction of vacancies paired: 0.686
Pairing, Fermi shift: +0.0500 eV
all assertions hold
```
